# Momentum-relaxed absorption of an amorphous quantum well and its Tauc limit: a numerical check

```python
"""
Absorption of an amorphous quantum well with fully relaxed momentum.
Result under test (Hartree atomic units):
  alpha*omega = K * sum_{n,m>=1} w_nm * max(0, D - a n^2 - b m^2)
  K = 2 S me mh/(nr c L^2),  w_nm = 1 + delta_nm/2,  D = omega - Eg
  a = pi^2/(2 me L^2), b = pi^2/(2 mh L^2): electron and hole confinement
and for a thick well alpha*omega -> B D^2, B = S (me mh)^1.5/(2 pi nr c).
S = P^2 v0 is the strength of the random local interband momentum,
<p(r) p*(r')> = S delta(r-r'); L thickness, nr refractive index.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_NM = BOHR_M * 1e9
BOHR_CM = BOHR_M * 1e2
C_AU = 1.0 / const.fine_structure

# Rough typical parameters of hydrogenated amorphous silicon / nitride
me, mh, nr = 0.3, 1.0, 4.0
gap_ev, photon_ev, well_nm = 1.7, 2.2, 4.0
tauc_b = 5.0e5                      # cm^-1 eV^-1
barrier_e_ev, barrier_h_ev = 1.0, 0.8
broadening_ev, roughness_nm, kane_ev = 0.05, 0.3, 20.0

b_au = tauc_b * BOHR_CM * HARTREE_EV
strength = b_au * 2 * np.pi * nr * C_AU / (me * mh) ** 1.5


def confinement(length_nm):
    """Electron and hole confinement energies a, b in eV."""
    length = length_nm / BOHR_NM
    return tuple(np.pi**2 / (2 * m * length**2) * HARTREE_EV
                 for m in (me, mh))


def ramp_sum(excess, a, b, diagonal_extra=0.5):
    """Weighted sum of ramps over all subband pairs (same unit as input)."""
    top = max(excess, 0.0)
    n = np.arange(1, int(np.sqrt(top / a)) + 2)
    m = np.arange(1, int(np.sqrt(top / b)) + 2)
    ramps = np.maximum(0, excess - a * n[:, None]**2 - b * m[None, :]**2)
    return ramps.sum() + diagonal_extra * np.trace(ramps)


def diagonal_sum(excess, a, b):
    n = np.arange(1, int(np.sqrt(excess / (a + b))) + 2)
    return np.maximum(0, excess - (a + b) * n**2).sum()


def ramp_slope(length_nm):
    """K in cm^-1."""
    length = length_nm / BOHR_NM
    return 2 * strength * me * mh / (nr * C_AU * length**2) / BOHR_CM


def kappa(a, b):
    return 8 / (3 * np.pi) * (np.sqrt(a) + np.sqrt(b)
                              - np.sqrt(a * b / (a + b)))


def tauc_shift(length_nm):
    """Fitted Tauc gap minus bulk gap, eV, from a straight-line fit."""
    a, b = confinement(length_nm)
    x = np.linspace(0.3, 0.8, 101)
    y = np.sqrt([ramp_slope(length_nm) * ramp_sum(d, a, b) for d in x])
    slope, intercept = np.polyfit(x, y, 1)
    return -intercept / slope


# --- Test: golden-rule prefactor, on one harmonic oscillator per volume ---
p01 = quad(lambda x: np.sqrt(2) * x * x * np.exp(-x * x) / np.sqrt(np.pi),
           -10, 10)[0]              # |<1|d/dx|0>| for unit frequency
lorentz = quad(lambda w: w * (4 * np.pi / (1 - w * w - 0.2j * w)).imag,
               0, np.inf, limit=300)[0]
assert abs(4 * np.pi**2 * p01**2 / lorentz - 1) < 1e-5

# --- Test: random local momentum gives k-independent matrix elements ---
rng = np.random.default_rng(7)
points, samples = 20, 6000
side_x, side_z = 3.0, 2.0
x = (np.arange(points) + 0.5) * side_x / points
z = (np.arange(points) + 0.5) * side_z / points
cell = side_x * side_z / points**2
noise = (rng.standard_normal((samples, points**2))
         + 1j * rng.standard_normal((samples, points**2)))
noise /= np.sqrt(2 * cell)          # unit strength


def envelope(n, k):
    wave = np.exp(2j * np.pi * k * x / side_x) / np.sqrt(side_x)
    stand = np.sqrt(2 / side_z) * np.sin(n * np.pi * z / side_z)
    return np.outer(wave, stand).ravel()


mc_worst = 0.0
for n, m, k, q in ((1, 1, 0, 3), (1, 2, 2, 2), (2, 2, 1, 5), (2, 3, 0, 4)):
    element = noise @ (envelope(n, k).conj() * envelope(m, q)) * cell
    expected = (1.5 if n == m else 1.0) / (side_x * side_z)
    mc_worst = max(mc_worst, abs(np.mean(abs(element)**2) / expected - 1))
assert mc_worst < 0.07              # five standard errors of the sampling
del noise

# --- Test: explicit counting of states in a periodic square ---
square = 4000.0


def box_energies(mass, emax):
    imax = int(np.sqrt(2 * mass * emax) * square / (2 * np.pi)) + 1
    i = np.arange(-imax, imax + 1)
    e = (2 * np.pi / square)**2 * (i[:, None]**2 + i[None, :]**2) / (2*mass)
    return np.sort(e[e <= emax])


emax = 0.5 / HARTREE_EV
elec, hole = box_energies(me, emax), box_energies(mh, emax)
reduced = me * mh / (me + mh)
vertical = box_energies(reduced, emax)


def relaxed_pairs(e):
    return np.searchsorted(elec, e - hole[hole <= e], side="right").sum()


ramp_worst = step_worst = 0.0
for low_ev in (0.1, 0.25, 0.4):
    low, high = low_ev / HARTREE_EV, (low_ev + 0.05) / HARTREE_EV
    counted = (relaxed_pairs(high) - relaxed_pairs(low)) / (high - low)
    ramp = square**4 * me * mh / (4 * np.pi**2) * (low + high) / 2
    ramp_worst = max(ramp_worst, abs(counted / ramp - 1))
    kept = np.sum((vertical > low) & (vertical <= high)) / (high - low)
    step = square**2 * reduced / (2 * np.pi)
    step_worst = max(step_worst, abs(kept / step - 1))
assert ramp_worst < 0.01            # finite-box lattice error
assert step_worst < 0.06            # few states, larger lattice error

# --- Test: thick well against bulk golden rule by quadrature ---
excess_ev = photon_ev - gap_ev
excess = excess_ev / HARTREE_EV


def bulk_dos(mass, e):
    return np.sqrt(2 * e) * mass**1.5 / (2 * np.pi**2)


joint = quad(lambda e: bulk_dos(me, e) * bulk_dos(mh, excess - e),
             0, excess, epsabs=0, epsrel=1e-8)[0]
bulk_aw = 8 * np.pi**2 * strength * joint / (nr * C_AU)    # alpha*omega
bulk_aw_cm = bulk_aw / BOHR_CM * HARTREE_EV                # eV/cm
assert abs(bulk_aw_cm / (tauc_b * excess_ev**2) - 1) < 1e-6


def ratio_to_bulk(length_nm, d=excess_ev):
    a, b = confinement(length_nm)
    bulk = bulk_aw_cm * (d / excess_ev)**2
    return ramp_slope(length_nm) * ramp_sum(d, a, b) / bulk


assert abs(ratio_to_bulk(400.0) - 1) < 5e-3
assert abs(ratio_to_bulk(1600.0) - 1) < 1.3e-3

# --- Test: two-term law, tight enough to see a term linear in D ---
two_term_worst = 0.0
for d in (0.4, 0.5, 0.7):
    law = 1 - kappa(*confinement(40.0)) / np.sqrt(d)
    two_term_worst = max(two_term_worst, abs(ratio_to_bulk(40.0, d) - law))
assert two_term_worst < 2e-4

# --- Test: powers of D with all pairs and with n = m only ---
a4, b4 = confinement(400.0)
power_all = np.log2(ramp_sum(0.8, a4, b4) / ramp_sum(0.4, a4, b4))
power_diag = np.log2(diagonal_sum(0.8, a4, b4) / diagonal_sum(0.4, a4, b4))
assert abs(power_all - 2) < 0.01 and abs(power_diag - 1.5) < 0.01

# --- Test: fitted Tauc shift falls as 1/L with the derived size ---
shift100, shift200 = tauc_shift(100.0), tauc_shift(200.0)
law100 = kappa(*confinement(100.0)) * np.sqrt(0.55) / 4
assert abs(shift100 / law100 - 1) < 0.05   # finite width of the fit window
assert abs(shift100 / shift200 - 2) < 0.06

# --- Neglected effect: finite barriers ---
length = well_nm / BOHR_NM


def finite_well(mass, barrier_ev):
    """Bound levels (eV) and densities inside the well, grid diagonalized."""
    inside = 800
    h = length / inside
    pot = np.full(3 * inside, barrier_ev / HARTREE_EV)
    pot[inside:2 * inside] = 0.0
    kin = 1 / (2 * mass * h * h)
    e, v = eigh_tridiagonal(pot + 2 * kin, np.full(3 * inside - 1, -kin),
                            select="v",
                            select_range=(0, barrier_ev / HARTREE_EV))
    return e * HARTREE_EV, (v[inside:2 * inside]**2 / h).T, h


fe, dens_e, step_z = finite_well(me, barrier_e_ev)
fh, dens_h, _ = finite_well(mh, barrier_h_ev)
for mass, barrier, level in ((me, barrier_e_ev, fe[0]),
                             (mh, barrier_h_ev, fh[0])):
    v0 = barrier / HARTREE_EV
    root = brentq(lambda k: k * np.sin(k * length / 2)
                  - np.sqrt(max(0, 2 * mass * v0 - k * k))
                  * np.cos(k * length / 2), 1e-6, np.pi / length)
    assert abs(root**2 / (2 * mass) * HARTREE_EV / level - 1) < 2e-3
weights = length * dens_e @ dens_h.T * step_z
finite_sum = (weights * np.maximum(
    0, excess_ev - fe[:, None] - fh[None, :])).sum()

# --- Neglected effect: Gaussian broadening of the transition energies ---
a, b = confinement(well_nm)
slope = ramp_slope(well_nm)
u = np.linspace(-5, 5, 401)
gauss = np.exp(-u * u / 2)
gauss /= gauss.sum()


def broadened(d):
    return sum(g * ramp_sum(d + broadening_ev * s, a, b)
               for g, s in zip(gauss, u))


# --- Neglected effect: finite correlation length of the local momentum ---
p_squared = kane_ev / 2 / HARTREE_EV
volume = strength / p_squared
corr = volume**(1 / 3) / np.sqrt(2 * np.pi)   # Gaussian correlation length
share = (np.arange(400) + 0.5) / 400
grid = share[None, :]


def correlation_factor(excess_energy_ev, bulk):
    e = excess_energy_ev / HARTREE_EV
    k = np.sqrt(2 * me * e * share)[:, None]
    q = np.sqrt(2 * mh * e * (1 - share))[:, None]
    cosine = 2 * grid - 1 if bulk else np.cos(np.pi * grid)
    mean = np.exp(-(k*k + q*q - 2*k*q*cosine) * corr**2 / 2).mean(axis=1)
    weight = np.sqrt(share * (1 - share)) if bulk else np.ones_like(share)
    return (weight * mean).sum() / weight.sum()


# --- Output ---
print(f"masses me, mh = {me}, {mh} (electron masses); index = {nr}")
print(f"bulk gap = {gap_ev} eV; photon energy = {photon_ev} eV")
print(f"Tauc constant B = {tauc_b:.2e} cm^-1 eV^-1")
print(f"implied strength P^2 v0 = {strength:.1f} a.u.")
print(f"well L = {well_nm} nm: a = {a*1e3:.2f} meV, b = {b*1e3:.2f} meV")
print(f"ramp slope K = {slope:.4e} cm^-1")
print("open pairs: n m onset/eV weight alpha/cm^-1")
total = 0.0
for n in range(1, 12):
    for m in range(1, 12):
        above = excess_ev - a * n * n - b * m * m
        if above > 0:
            w = 1.5 if n == m else 1.0
            part = slope * w * above / photon_ev
            total += part
            print(f"  {n} {m} {photon_ev-above:.4f} {w:.1f} {part:.1f}")
alpha_bulk = bulk_aw_cm / photon_ev
print(f"alpha of well, all pairs = {total:.1f} cm^-1")
print(f"alpha of bulk = {alpha_bulk:.1f} cm^-1")
print(f"single-pass absorbed fraction alpha*L = {total*well_nm*1e-7:.5f}")
print("L/nm edge shift/meV fitted Tauc shift/meV 1/L law/meV "
      "alpha/bulk two-term")
for size in (3.0, 4.0, 6.0, 12.0, 24.0, 48.0):
    aa, bb = confinement(size)
    kk = kappa(aa, bb)
    print(f"  {size:.0f} {(aa+bb)*1e3:.2f} {tauc_shift(size)*1e3:.2f} "
          f"{kk*np.sqrt(0.55)/4*1e3:.2f} {ratio_to_bulk(size):.4f} "
          f"{1-kk/np.sqrt(excess_ev):.4f}")
print("fit window 2.0 to 2.5 eV; ratios at the photon energy above")
print(f"powers of D at 400 nm: all pairs {power_all:.4f}, "
      f"n=m only {power_diag:.4f}")
print(f"Tauc shift 100 nm / 200 nm = {shift100/shift200:.4f}")
print(f"random-field test, worst deviation = {mc_worst:.4f}")
print(f"state counting, worst: ramp {ramp_worst:.5f}, step {step_worst:.4f}")
print(f"two-term law at 40 nm, worst deviation = {two_term_worst:.2e}")
print(f"barriers: electron {barrier_e_ev} eV, hole {barrier_h_ev} eV")
print(f"  edge shift with barriers = {(fe[0]+fh[0])*1e3:.2f} meV")
print(f"  alpha with barriers = {slope*finite_sum/photon_ev:.1f} cm^-1")
print(f"broadening {broadening_ev*1e3:.0f} meV: alpha at {photon_ev} eV = "
      f"{slope*broadened(excess_ev)/photon_ev:.1f} cm^-1")
near = 1.85
print(f"  at {near} eV: sharp {slope*ramp_sum(near-gap_ev, a, b)/near:.1f}, "
      f"broadened {slope*broadened(near-gap_ev)/near:.1f} cm^-1")
print(f"  first to second onset = {3*b*1e3:.2f} meV")
thin, wide = (sum(confinement(well_nm + s * roughness_nm)) for s in (-1, 1))
print(f"edge shift at L -/+ {roughness_nm} nm = "
      f"{thin*1e3:.2f} / {wide*1e3:.2f} meV")
print(f"Kane energy {kane_ev} eV: v0^(1/3) = {volume**(1/3)*BOHR_NM:.3f} nm, "
      f"correlation length = {corr*BOHR_NM:.3f} nm")
print(f"  ramp (1,1) in-plane factor 0.1 eV above onset = "
      f"{correlation_factor(0.1, False):.3f}")
print(f"  ramp (1,1) in-plane factor 0.3 eV above onset = "
      f"{correlation_factor(0.3, False):.3f}")
print(f"  bulk factor at D = {excess_ev:.1f} eV = "
      f"{correlation_factor(excess_ev, True):.3f}")
print("all tests passed")
```

Running it gives:

```
masses me, mh = 0.3, 1.0 (electron masses); index = 4.0
bulk gap = 1.7 eV; photon energy = 2.2 eV
Tauc constant B = 5.00e+05 cm^-1 eV^-1
implied strength P^2 v0 = 1509.1 a.u.
well L = 4.0 nm: a = 78.34 meV, b = 23.50 meV
ramp slope K = 5.4633e+04 cm^-1
open pairs: n m onset/eV weight alpha/cm^-1
  1 1 1.8018 1.5 14831.2
  1 2 1.8723 1.0 8136.6
  1 3 1.9899 1.0 5218.5
  1 4 2.1544 1.0 1133.1
  2 1 2.0369 1.0 4051.2
  2 2 2.1074 1.5 3450.6
alpha of well, all pairs = 36821.3 cm^-1
alpha of bulk = 56818.2 cm^-1
single-pass absorbed fraction alpha*L = 0.01473
L/nm edge shift/meV fitted Tauc shift/meV 1/L law/meV alpha/bulk two-term
  3 181.05 69.67 62.69 0.5222 0.5218
  4 101.84 65.53 47.01 0.6481 0.6414
  6 45.26 37.92 31.34 0.7646 0.7609
  12 11.32 16.61 15.67 0.8816 0.8805
  24 2.83 7.91 7.84 0.9401 0.9402
  48 0.71 3.86 3.92 0.9701 0.9701
fit window 2.0 to 2.5 eV; ratios at the photon energy above
powers of D at 400 nm: all pairs 2.0017, n=m only 1.5016
Tauc shift 100 nm / 200 nm = 2.0108
random-field test, worst deviation = 0.0190
state counting, worst: ramp 0.00014, step 0.0039
two-term law at 40 nm, worst deviation = 1.33e-05
barriers: electron 1.0 eV, hole 0.8 eV
  edge shift with barriers = 75.36 meV
  alpha with barriers = 45122.8 cm^-1
broadening 50 meV: alpha at 2.2 eV = 37213.3 cm^-1
  at 1.85 eV: sharp 2133.3, broadened 2649.2 cm^-1
  first to second onset = 70.51 meV
edge shift at L -/+ 0.3 nm = 119.03 / 88.13 meV
Kane energy 20.0 eV: v0^(1/3) = 0.847 nm, correlation length = 0.338 nm
  ramp (1,1) in-plane factor 0.1 eV above onset = 0.909
  ramp (1,1) in-plane factor 0.3 eV above onset = 0.757
  bulk factor at D = 0.5 eV = 0.633
all tests passed
```
